# Exchange stiffness and the square of magnetization in mean-field theory: a program that tests the result

```python
"""Result under test: in mean-field theory the exchange stiffness of a classical
Heisenberg ferromagnet obeys A(T) = A(0) m(T)^2, A(0) = sum_R J(R) R^2 / (12 v).
Energy: H = -J sum over nearest-neighbour bonds of s_i.s_j, unit spins, bcc lattice.
A: free-energy density is A |grad n|^2 for a slowly turning direction n.
m: reduced magnetization; v: volume per spin; J0 = 8 J; t = kB T / J0.
gamma: lattice sum cos(x)cos(y)cos(z), with x = kx a/2 and so on.
Energies in eV and lengths in angstrom unless a name says otherwise.
The program also sizes effects that mean-field theory leaves out."""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function, zeta

KB = constants.k / constants.e
TO_PJ_PER_M = constants.e / constants.angstrom * 1e12
J = 0.035
a = 2.86
spin_length = 1.0
T_use = 400.0
J0 = 8 * J
v = a**3 / 2
bonds = np.array([[x, y, z] for x in (-1, 1) for y in (-1, 1)
                  for z in (-1, 1)]) * a / 2
A0 = J * np.sum(bonds**2) / (12 * v)
Tc = J0 / (3 * KB)


def langevin(h):
    return 1 / np.tanh(h) - 1 / h


def log_sinh_ratio(h):
    """ln(sinh(h)/h), safe for large h."""
    return h + np.log1p(-np.exp(-2 * h)) - np.log(2 * h)


def site_entropy(h):
    return np.log(4 * np.pi) + log_sinh_ratio(h) - h * langevin(h)


def bulk_m(t, coupling=1.0):
    return brentq(lambda m: langevin(coupling * m / t) - m, 1e-3, 1.0,
                  xtol=1e-15, rtol=1e-14)


def curvature(t):
    """Second derivative of the free energy per spin in m, in units of J0."""
    h = bulk_m(t) / t
    return t / (1 / h**2 - 1 / np.sinh(h)**2) - 1


# Single-site distribution: moment and entropy from their definitions.
for h in (0.7, 3.0, 8.0):
    norm = quad(lambda c: 2 * np.pi * np.exp(h * c), -1, 1)[0]
    moment = quad(lambda c: 2 * np.pi * c * np.exp(h * c) / norm, -1, 1)[0]
    entropy = quad(lambda c: -2 * np.pi * np.exp(h * c) / norm
                   * (h * c - np.log(norm)), -1, 1)[0]
    assert abs(moment - langevin(h)) < 1e-9
    assert abs(entropy - site_entropy(h)) < 1e-8

# Variational bound on a pair of spins, whose partition function is known.
h_values = np.linspace(0.01, 30, 500)
for temperature in (0.1, 0.3, 1.0):
    exact = -temperature * (2 * np.log(4 * np.pi)
                            + log_sinh_ratio(1 / temperature))
    trial = -langevin(h_values)**2 - 2 * temperature * site_entropy(h_values)
    assert np.all(trial > exact)

# Small-q law of the exchange sum, for several directions of q.
for direction in ([1, 0, 0], [1, 1, 0], [1, 2, 3]):
    q_vector = 0.01 * np.array(direction) / np.linalg.norm(direction)
    exchange_loss = J * np.sum(1 - np.cos(bonds @ q_vector))
    assert abs(exchange_loss / (2 * v * A0 * 0.01**2) - 1) < 1e-3


def relax_layers(start, t, pinned, coupling=1.0, sweeps=4000):
    """Mean-field (001) layers; returns moments and free energy in J0."""
    m = start.copy()
    for _ in range(sweeps):
        field = np.zeros_like(m)
        field[1:] += m[:-1]
        field[:-1] += m[1:]
        field *= 0.5 * coupling / t
        h = np.sqrt(np.sum(field**2, axis=1))
        new = (langevin(h) / h)[:, None] * field
        if pinned:
            new[0], new[-1] = m[0], m[-1]
        m = new
    free = slice(1, -1) if pinned else slice(None)
    energy = -0.5 * coupling * np.sum(m[:-1] * m[1:])
    return m, energy - t * np.sum(site_entropy(h[free]))


# Main law: twist forced at the ends only, lengths and angles free inside.
intervals, total_angle = 20, 0.3
thickness = intervals * a / 2
q_test = total_angle / thickness
fraction = np.linspace(0, 1, intervals + 1)
layer_results = []
for T in (400.0, 800.0, 1000.0):
    t = KB * T / J0
    m = bulk_m(t)
    angle = total_angle * fraction**2
    twisted = m * np.column_stack([np.cos(angle), np.sin(angle)])
    straight = m * np.column_stack([np.ones_like(angle), 0 * angle])
    cost = (relax_layers(twisted, t, True)[1]
            - relax_layers(straight, t, True)[1]) * J0
    A_layers = cost / (a**2 * thickness * q_test**2)
    # Finite twist shortens the moments slightly, most of all near Tc.
    assert abs(A_layers / (A0 * m**2) - 1) < 2e-3
    layer_results.append((T, A_layers, A0 * m**2))

# Shortening of the moment: free-energy gain is second order in exchange loss.
t = KB * 800 / J0
m = bulk_m(t)
loss = 0.002
m_short = bulk_m(t, 1 - loss)
F_straight = -0.5 * m**2 - t * site_entropy(m / t)
F_spiral = (-0.5 * (1 - loss) * m_short**2
            - t * site_entropy((1 - loss) * m_short / t))
gain = F_spiral - F_straight - 0.5 * m**2 * loss
assert abs(gain / (-0.5 * (m * loss)**2 / curvature(t)) - 1) < 0.03

# Limits of the mean-field magnetization.
assert abs((1 - bulk_m(0.002)**2) / 0.002 - 2) < 0.01
assert abs(bulk_m(0.999 / 3)**2 / 0.001 - 5 / 3) < 0.02


def gamma_grid(points):
    c = np.cos((np.arange(points) + 0.5) * np.pi / points)
    return c[:, None, None] * c[None, :, None] * c[None, None, :]


def extrapolated(average):
    """Remove the 1/points error caused by the 1/k^2 peak at k = 0."""
    return 2 * average(gamma_grid(96)) - average(gamma_grid(48))


W = extrapolated(lambda g: np.mean(1 / (1 - g)))
assert abs(W - gamma_function(0.25)**4 / (4 * np.pi**3)) < 1e-3


def magnon_losses(T, g):
    """Thermal losses of m and of A/A(0) from quantum magnons."""
    n = 1 / np.expm1(J0 * (1 - g) / (spin_length * KB * T))
    return np.array([np.mean(n), np.mean(n * (2 - g))]) / spin_length


def spiral_free_energy(c, T, g):
    """Magnon free energy per spin of a spiral whose bonds turn by arccos(c)."""
    w = J0 / spin_length * np.sqrt(c * (1 - g) * (c - g))
    return (-0.5 * J0 * c * (1 + 1 / spin_length) + 0.5 * np.mean(w)
            + KB * T * np.mean(np.log(-np.expm1(-w / (KB * T)))))


coarse, step = gamma_grid(24), 1e-5
slope = (spiral_free_energy(1 + step, T_use, coarse)
         - spiral_free_energy(1 - step, T_use, coarse)) / (2 * step)
assert abs(-2 * slope / J0 - 1 + magnon_losses(T_use, coarse)[1]) < 1e-5
D = 2 * v * A0 / spin_length
bloch = v * zeta(1.5) * (KB * 100 / (4 * np.pi * D))**1.5 / spin_length
loss_100K = extrapolated(lambda g: magnon_losses(100.0, g))[0]
assert abs(loss_100K / bloch - 1) < 0.04
m_loss, A_loss = extrapolated(lambda g: magnon_losses(T_use, g))
m_quantum, A_quantum = 1 - m_loss, 1 - A_loss

# Classical Monte Carlo on a periodic bcc lattice, two cubic sublattices.
L = 8
N = 2 * L**3
rng = np.random.default_rng(7)


def neighbour_sum(f, shift):
    for axis in (1, 2, 3):
        f = f + np.roll(f, shift, axis)
    return f


def heat_bath(neighbours, t):
    size = np.sqrt(np.sum(neighbours**2, axis=0))
    unit = neighbours / size
    b = size / (8 * t)
    u = rng.random(size.shape)
    c = np.clip(1 + np.log(u + (1 - u) * np.exp(-2 * b)) / b, -1, 1)
    p = rng.standard_normal(neighbours.shape)
    p -= np.sum(p * unit, axis=0) * unit
    p /= np.sqrt(np.sum(p**2, axis=0))
    return c * unit + np.sqrt(1 - c**2) * p


def monte_carlo(t, samples=5000, warmup=400):
    """Means and errors of m and A/A(0); twist axis normal to the moment."""
    first = np.zeros((3, L, L, L))
    first[2] = 1
    second = first.copy()
    data = []
    for sweep in range(samples + warmup):
        first = heat_bath(neighbour_sum(second, 1), t)
        second = heat_bath(neighbour_sum(first, -1), t)
        if sweep < warmup:
            continue
        total = (first.sum(axis=(1, 2, 3)) + second.sum(axis=(1, 2, 3))) / N
        m = np.sqrt(total @ total)
        axis = total / m
        g = second + np.roll(second, 1, 2)
        g = g + np.roll(g, 1, 3)
        back = np.roll(g, 1, 1)
        flat = first.reshape(3, -1)
        pair = flat @ (g + back).reshape(3, -1).T
        diff = flat @ (g - back).reshape(3, -1).T
        bond_part = 0.5 * (np.trace(pair) + axis @ pair @ axis) / (4 * N)
        current = np.array([diff[1, 2] - diff[2, 1], diff[2, 0] - diff[0, 2],
                            diff[0, 1] - diff[1, 0]])
        normal2 = current @ current - (current @ axis)**2
        data.append((m, bond_part - normal2 / (64 * t * N)))
    blocks = np.array(data).reshape(20, -1, 2).mean(axis=1)
    return blocks.mean(axis=0), blocks.std(axis=0, ddof=1) / np.sqrt(20)


c = np.cos(np.arange(2 * L) * np.pi / L)
gap = 1 - c[:, None, None] * c[None, :, None] * c[None, None, :]
W_finite = np.sum(1 / gap[gap > 1e-9]) / gap.size
t_low = 0.01
(m_low, A_low), _ = monte_carlo(t_low)
slope_m, slope_A = (1 - m_low) / t_low, (1 - A_low) / t_low
# Tolerance covers terms of next order in t and the sampling error.
assert abs(slope_m - W_finite) < 0.08
assert abs(slope_A - (1 - 1 / N + W_finite)) < 0.08
assert slope_A < 2 * slope_m - 0.1
t_use = KB * T_use / J0
(m_mc, A_mc), (m_err, A_err) = monte_carlo(t_use)
assert A_mc > m_mc**2

# Thin film: surface layers lack half their neighbours; twist lies in the plane.
layers = 10
m_use = bulk_m(t_use)
start = np.column_stack([np.full(layers, m_use), np.zeros(layers)])
film, F_film = relax_layers(start, t_use, False)
bond_sum = np.sum(film[:-1] * film[1:])
small = 1e-5
F_turned = relax_layers(start, t_use, False, coupling=1 - small)[1]
assert abs((F_turned - F_film) / (0.5 * small * bond_sum) - 1) < 1e-3
film_ratio = bond_sum / (layers * m_use**2)

# Device example: 180-degree twist spread over a square cell.
cell_nm = 20.0
cell = cell_nm * 10
film_thickness = layers * a / 2
q_cell = np.pi / cell
A_use = A0 * m_use**2
twist_cold = A0 * q_cell**2 * cell**2 * film_thickness
twist_use = A_use * q_cell**2 * cell**2 * film_thickness
shortening = 2 * v * A0 * q_cell**2 / J0 / curvature(t_use)

print(f"Bond exchange J = {J:.3f} eV; J0 = {J0:.3f} eV")
print(f"Lattice constant a = {a:.2f} angstrom; v = {v:.3f} angstrom^3")
print(f"Spin length for magnons = {spin_length:.1f} (no unit)")
print(f"Mean-field Curie temperature = {Tc:.0f} K")
print(f"A(0) = {A0:.5f} eV/angstrom = {A0 * TO_PJ_PER_M:.2f} pJ/m")
print("Mean-field table: T (K), m, m^2, A (eV/angstrom)")
for T in (300.0, 400.0, 550.0, 800.0, 1000.0):
    m = bulk_m(KB * T / J0)
    print(f"  {T:6.0f}  {m:.4f}  {m**2:.4f}  {A0 * m**2:.5f}")
print(f"A({T_use:.0f} K) = {A_use * TO_PJ_PER_M:.2f} pJ/m")
print(f"Layer test: {intervals} intervals, total twist {total_angle:.1f} rad")
print("Layer test: T (K), A from layers, A(0) m^2 (eV/angstrom)")
for T, A_layers, A_law in layer_results:
    print(f"  {T:6.0f}  {A_layers:.6f}  {A_law:.6f}")
print(f"Cell side = {cell_nm:.0f} nm; film thickness = "
      f"{film_thickness / 10:.2f} nm ({layers} layers)")
print(f"Twist energy with A(0) = {twist_cold:.3f} eV")
print(f"Twist energy with A({T_use:.0f} K) = {twist_use:.3f} eV")
print(f"Thermal energy at {T_use:.0f} K = {KB * T_use:.5f} eV")
print(f"Reduced temperature t at {T_use:.0f} K = {t_use:.4f}")
print(f"Neglected effects at {T_use:.0f} K (ratios, no unit):")
print(f"  quantum magnons: m = {m_quantum:.4f}, m^2 = {m_quantum**2:.4f}, "
      f"A/A(0) = {A_quantum:.4f}")
print(f"  Monte Carlo, {N} spins: m = {m_mc:.4f} +- {m_err:.4f}")
print(f"  Monte Carlo: m^2 = {m_mc**2:.4f}, "
      f"A/A(0) = {A_mc:.4f} +- {A_err:.4f}")
print(f"  Monte Carlo exponent ln(A/A(0))/ln(m) = "
      f"{np.log(A_mc) / np.log(m_mc):.2f}")
print(f"  film A / bulk A, mean field = {film_ratio:.4f}")
print(f"  film surface m = {np.linalg.norm(film[0]):.4f}, "
      f"middle m = {np.linalg.norm(film[layers // 2]):.4f}")
print(f"  relative cut of twist energy by shortening = {shortening:.1e}")
print(f"Lattice average W, infinite bcc = {W:.4f} (no unit)")
print(f"Low-temperature classical exponent 1+1/W = {1 + 1 / W:.3f}")
print(f"W on the Monte Carlo lattice = {W_finite:.4f} (no unit)")
print(f"Monte Carlo at t = {t_low:.2f}: (1-m)/t = {slope_m:.3f}, "
      f"(1-A/A(0))/t = {slope_A:.3f}")
print("all good")
```

It prints:

```
Bond exchange J = 0.035 eV; J0 = 0.280 eV
Lattice constant a = 2.86 angstrom; v = 11.697 angstrom^3
Spin length for magnons = 1.0 (no unit)
Mean-field Curie temperature = 1083 K
A(0) = 0.01224 eV/angstrom = 19.61 pJ/m
Mean-field table: T (K), m, m^2, A (eV/angstrom)
     300  0.8971  0.8048  0.00985
     400  0.8562  0.7331  0.00897
     550  0.7844  0.6153  0.00753
     800  0.6113  0.3736  0.00457
    1000  0.3497  0.1223  0.00150
A(400 K) = 14.37 pJ/m
Layer test: 20 intervals, total twist 0.3 rad
Layer test: T (K), A from layers, A(0) m^2 (eV/angstrom)
     400  0.008971  0.008972
     800  0.004572  0.004572
    1000  0.001496  0.001497
Cell side = 20 nm; film thickness = 1.43 nm (10 layers)
Twist energy with A(0) = 1.727 eV
Twist energy with A(400 K) = 1.266 eV
Thermal energy at 400 K = 0.03447 eV
Reduced temperature t at 400 K = 0.1231
Neglected effects at 400 K (ratios, no unit):
  quantum magnons: m = 0.9686, m^2 = 0.9382, A/A(0) = 0.9650
  Monte Carlo, 1024 spins: m = 0.8153 +- 0.0002
  Monte Carlo: m^2 = 0.6647, A/A(0) = 0.6903 +- 0.0003
  Monte Carlo exponent ln(A/A(0))/ln(m) = 1.81
  film A / bulk A, mean field = 0.8595
  film surface m = 0.7100, middle m = 0.8562
  relative cut of twist energy by shortening = 5.1e-05
Lattice average W, infinite bcc = 1.3932 (no unit)
Low-temperature classical exponent 1+1/W = 1.718
W on the Monte Carlo lattice = 1.2797 (no unit)
Monte Carlo at t = 0.01: (1-m)/t = 1.293, (1-A/A(0))/t = 2.293
all good
```
